# Apparent roughening thickness of a stressed film during deposition: verification in Python

```python
"""
Result under test: apparent roughening thickness of a stressed growing film,
    h_app = V * tau * ln(w_d / w_0),   tau = 256 / (27 B kc^4),
    kc = 2 (1 - nu^2) sigma^2 / (E gamma),
for roughness at the fastest-growing wavenumber km = 3 kc / 4, in the linear
theory with film and substrate equally stiff and with neither deposition noise
nor thermal noise of surface diffusion. Under these conditions it is a lower
bound for any other initial spectrum.
V: deposition speed; tau: e-folding time of amplitude; w_0, w_d: initial and
detectable rms roughness; sigma: equibiaxial stress; E, nu: Young modulus and
Poisson ratio; gamma: surface energy; B: surface-diffusion coefficient
(length^4/time); xi: correlation length of the initial surface.
Growth rate of a mode k: s(k) = B (kc k^3 - k^4).
"""
import numpy as np
from scipy import constants
from scipy.integrate import trapezoid
from scipy.linalg import circulant
from scipy.ndimage import gaussian_filter
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)


def surface_harmonics(amplitude, nu, n_modes=8):
    """First harmonics of tangential stress and elastic energy density.

    Traction-free surface z = amplitude*cos(x); k = sigma = E = 1.
    Decaying Airy functions are fitted on the true, curved surface.
    """
    x = 2 * np.pi * np.arange(64) / 64
    z = amplitude * np.cos(x)
    slope = -amplitude * np.sin(x)
    sxx, szz, sxz = [], [], []
    for n in range(1, n_modes + 1):
        c = np.exp(n * z) * np.cos(n * x)
        s = np.exp(n * z) * np.sin(n * x)
        sxx += [n**2 * c, (2 * n + n**2 * z) * c]
        szz += [-n**2 * c, -n**2 * z * c]
        sxz += [n**2 * s, n * (1 + n * z) * s]
    sxx, szz, sxz = (np.array(a).T for a in (sxx, szz, sxz))
    matrix = np.vstack([-slope[:, None] * sxx + sxz,
                        -slope[:, None] * sxz + szz])
    target = np.concatenate([slope, np.zeros_like(x)])
    coef = np.linalg.lstsq(matrix, target, rcond=None)[0]
    assert np.max(np.abs(matrix @ coef - target)) < 1e-6
    tangential = 1 + (sxx + szz) @ coef
    transverse = 1 + nu * (tangential - 1)
    density = (tangential**2 + transverse**2
               - 2 * nu * tangential * transverse) / 2
    return (2 * np.mean(tangential * np.cos(x)),
            2 * np.mean(density * np.cos(x)))


def relaxation_energy(thickness, amplitude, stiffness_ratio, nu, nx=48):
    """Finite-element elastic relaxation energy per period (k=sigma=E=1).

    The initial stress acts in the film only; the film/substrate interface
    is flat; the film surface is a cosine; the substrate base is clamped.
    """
    n_sub, n_film = 48, max(8, int(round(thickness / 0.1)))
    n_levels = n_sub + n_film + 1
    x = 2 * np.pi * np.arange(nx + 1) / nx
    height = np.zeros((n_levels, nx + 1))
    height[:n_sub + 1] = (-thickness
                          + np.linspace(-6, 0, n_sub + 1)[:, None])
    frac = np.arange(1, n_film + 1)[:, None] / n_film
    height[n_sub + 1:] = (-thickness
                          + frac * (thickness + amplitude * np.cos(x)))
    lev, col = np.meshgrid(np.arange(n_levels - 1), np.arange(nx),
                           indexing="ij")
    lev, col = lev.ravel(), col.ravel()
    corner_l = np.stack([lev, lev, lev + 1, lev + 1], axis=1)
    corner_c = np.stack([col, col + 1, col + 1, col], axis=1)
    xy = np.stack([x[corner_c], height[corner_l, corner_c]], axis=2)
    nodes = corner_l * nx + corner_c % nx
    dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(-1, 8)
    elastic = np.array([[1 - nu, nu, 0], [nu, 1 - nu, 0],
                        [0, 0, (1 - 2 * nu) / 2]])
    elastic = elastic / ((1 + nu) * (1 - 2 * nu))
    in_film = lev >= n_sub
    modulus = np.where(in_film, 1.0, stiffness_ratio)
    ke = np.zeros((len(lev), 8, 8))
    fe = np.zeros((len(lev), 8))
    g = 1 / np.sqrt(3)
    for a in (-g, g):
        for b in (-g, g):
            dn = np.array([[-(1 - b), 1 - b, 1 + b, -(1 + b)],
                           [-(1 - a), -(1 + a), 1 + a, 1 - a]]) / 4
            jac = np.einsum("ia,eaj->eij", dn, xy)
            det = np.linalg.det(jac)
            grad = np.einsum("eji,ia->eja", np.linalg.inv(jac), dn)
            bm = np.zeros((len(lev), 3, 8))
            bm[:, 0, 0::2] = grad[:, 0]
            bm[:, 1, 1::2] = grad[:, 1]
            bm[:, 2, 0::2] = grad[:, 1]
            bm[:, 2, 1::2] = grad[:, 0]
            cb = np.einsum("ij,ejk->eik", elastic, bm)
            ke += (np.einsum("eji,ejk->eik", bm, cb)
                   * (det * modulus)[:, None, None])
            fe += bm[:, 0, :] * (det * in_film)[:, None]
    size = 2 * nx * n_levels
    rows = np.repeat(dofs, 8, axis=1).ravel()
    cols = np.tile(dofs, (1, 8)).ravel()
    stiff = coo_matrix((ke.ravel(), (rows, cols)), shape=(size, size)).tocsc()
    force = np.bincount(dofs.ravel(), weights=fe.ravel(), minlength=size)
    free = slice(2 * nx, size)
    return -0.5 * force[free] @ spsolve(stiff[free, free], force[free])


# ---------------- model parameters (SI) ----------------
young, nu, misfit, gamma = 150e9, 0.25, 0.01, 1.0
temperature, omega = 900.0, 0.02e-27
diffusivity, adatom_density = 5e-14, 1e19
speed, w0, wd, xi = 0.1e-9, 0.2e-9, 2e-9, 20e-9
stress = young * misfit / (1 - nu)
B = (diffusivity * adatom_density * omega**2 * gamma
     / (constants.k * temperature))


def critical_wavenumber(sigma):
    return 2 * (1 - nu**2) * sigma**2 / (young * gamma)


def growth_time(sigma):
    return 256 / (27 * B * critical_wavenumber(sigma)**4)


kc = critical_wavenumber(stress)
km = 0.75 * kc
tau = growth_time(stress)
log_gain = np.log(wd / w0)
h_app = speed * tau * log_gain

# ---------------- surface stress and energy density ----------------
small = 0.01
stress_h, density_h = surface_harmonics(small, nu)
assert abs(stress_h / (-2 * small) - 1) < 2e-3
assert abs(density_h / (-2 * (1 - nu**2) * small) - 1) < 2e-3
detect_slope = km * np.sqrt(2) * wd
density_detect = surface_harmonics(detect_slope, nu)[1]
nonlinear_ratio = density_detect / (-2 * (1 - nu**2) * detect_slope)

# ---------------- relaxation energy and film thickness ----------------
amp = 0.05
predicted = -(1 - nu**2) * amp**2 / 2 * 2 * np.pi
energy_ratio = {}
for ratio in (1.0, 2.0, 0.5):
    for depth in (0.5, 2.0):
        energy_ratio[ratio, depth] = (
            relaxation_energy(depth, amp, ratio, nu) / predicted)
# tolerance covers the finite-element mesh error
assert abs(energy_ratio[1.0, 0.5] - 1) < 0.03
assert abs(energy_ratio[1.0, 2.0] - 1) < 0.03
assert energy_ratio[2.0, 0.5] < 0.97 * energy_ratio[1.0, 0.5]
assert energy_ratio[0.5, 0.5] > 1.03 * energy_ratio[1.0, 0.5]
for ratio in (2.0, 0.5):
    thin = abs(energy_ratio[ratio, 0.5] - energy_ratio[1.0, 0.5])
    thick = abs(energy_ratio[ratio, 2.0] - energy_ratio[1.0, 2.0])
    assert thick < thin

# ---------------- real-space surface equation with deposition ----------
n_grid, kc_test = 400, 16.0          # box length 2*pi, B = 1
dx = 2 * np.pi / n_grid
first = np.zeros(n_grid)
first[[0, 1, -1]] = np.array([-2, 1, 1]) / dx**2
second_derivative = circulant(first)
offset = np.arange(n_grid)
kernel = np.zeros(n_grid)
odd = offset % 2 == 1
kernel[odd] = -2 * dx / (4 * np.pi * np.sin(offset[odd] * dx / 2)**2)
kernel[0] = -kernel.sum()
nonlocal_elastic = circulant(kernel)
operator = second_derivative @ (-second_derivative
                                - kc_test * nonlocal_elastic)
operator = (operator + operator.T) / 2
values, vectors = np.linalg.eigh(operator)
tau_test = 256 / (27 * kc_test**4)
# tolerance covers the second-order finite-difference error
assert abs(values[-1] * tau_test - 1) < 0.015
dominant = np.argmax(np.abs(np.fft.rfft(vectors[:, -1])))
assert dominant == round(0.75 * kc_test)

flux, start, limit = 3.0, 1e-3, 1e-2
dt = tau_test / 200
eye = np.eye(n_grid)
left = eye - dt / 2 * operator
step = np.linalg.solve(left, eye + dt / 2 * operator)
deposit = np.linalg.solve(left, dt * flux * np.ones(n_grid))
profile = start * np.cos(0.75 * kc_test * dx * offset)
old_amp, old_mean = start, 0.0
for _ in range(2000):
    profile = step @ profile + deposit
    mean = profile.mean()
    new_amp = np.sqrt(2) * profile.std()
    if new_amp >= limit:
        break
    old_amp, old_mean = new_amp, mean
assert new_amp >= limit
part = np.log(limit / old_amp) / np.log(new_amp / old_amp)
simulated = old_mean + part * (mean - old_mean)
simple_test = flux * tau_test * np.log(limit / start)
assert abs(simulated / simple_test - 1) < 0.015

# ---------------- broad initial spectrum ----------------
u = np.linspace(0, 40, 40001)        # wavenumber divided by km
gain = 4 * u**3 - 3 * u**4           # growth rate times tau
safe_gain = np.where(np.abs(gain) < 1e-12, 1.0, gain)


def rms(time, corr=xi, noise=False):
    """Rms roughness in metres; time is in units of tau."""
    spectrum = (np.pi * corr**2 * w0**2
                * np.exp(-(km * corr * u)**2 / 4 + 2 * gain * time))
    if noise:
        growth = np.where(np.abs(gain) < 1e-12, time,
                          np.expm1(2 * gain * time) / (2 * safe_gain))
        spectrum = spectrum + omega * speed * tau * growth
    return np.sqrt(km**2 / (2 * np.pi) * trapezoid(spectrum * u, u))


def band_factor(time, corr=xi):
    q = km * corr
    return q**2 / 2 * np.exp(-q**2 / 4) * np.sqrt(np.pi / (12 * time))


assert abs(rms(0.0) / w0 - 1) < 1e-4
for corr in (10e-9, 20e-9, 40e-9, 80e-9):
    for time in (0.5, 2.0, 5.0):
        assert rms(time, corr) < w0 * np.exp(time)
assert abs(rms(20.0) / (w0 * np.sqrt(band_factor(20.0)) * np.exp(20.0))
           - 1) < 0.01
t_broad = brentq(lambda t: rms(t) - wd, log_gain, 20)
t_closed = brentq(lambda t: t - log_gain + 0.5 * np.log(band_factor(t)),
                  0.5, 20)
t_noise = brentq(lambda t: rms(t, noise=True) - wd, 1.0, 20)
assert abs(t_closed / t_broad - 1) < 0.02
dip = minimize_scalar(rms, bounds=(0, log_gain), method="bounded")

# random surfaces built in real space, then evolved mode by mode
n_side, pixel = 512, 5e-9
kx = 2 * np.pi * np.fft.fftfreq(n_side, pixel)
kabs = np.hypot(kx[:, None], kx[None, :])
factor = np.exp(B * (kc * kabs**3 - kabs**4) * t_broad * tau)
final_square = []
for _ in range(10):
    surface = gaussian_filter(rng.standard_normal((n_side, n_side)),
                              xi / 2 / pixel, mode="wrap")
    surface = (surface - surface.mean()) * w0 / surface.std()
    evolved = np.fft.ifft2(np.fft.fft2(surface) * factor).real
    final_square.append(evolved.var())
sampled_rms = np.sqrt(np.mean(final_square))
# tolerance covers the sampling error of ten finite surfaces
assert abs(sampled_rms / wd - 1) < 0.05

# ---------------- noise of random arrival ----------------
# unit area, unit atomic volume, growth rate 1, duration 1.5
n_atoms, duration, n_runs = 100, 1.5, 20000
phase = rng.uniform(0, 2 * np.pi, (n_runs, n_atoms))
arrival = rng.uniform(0, duration, (n_runs, n_atoms))
mode = np.sum(np.exp(1j * phase + duration - arrival), axis=1)
noise_formula = n_atoms / duration * np.expm1(2 * duration) / 2
# tolerance is about five standard errors of the sample mean
assert abs(np.mean(np.abs(mode)**2) / noise_formula - 1) < 0.04
initial_spectrum = np.pi * xi**2 * w0**2 * np.exp(-(km * xi)**2 / 4)
noise_spectrum = omega * speed * tau / 2

# ---------------- printed numbers ----------------
nm = 1e-9


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Young modulus", young / 1e9, "GPa")
show("Poisson ratio", nu)
show("misfit strain magnitude", misfit)
show("film stress magnitude", stress / 1e9, "GPa")
show("surface energy", gamma, "J/m^2")
show("temperature", temperature, "K")
show("atomic volume", omega / nm**3, "nm^3")
show("surface diffusivity", diffusivity, "m^2/s")
show("mobile atom density", adatom_density * nm**2, "nm^-2")
show("coefficient B", B / nm**4, "nm^4/s")
show("deposition speed", speed / nm, "nm/s")
show("initial rms roughness", w0 / nm, "nm")
show("detectable rms roughness", wd / nm, "nm")
show("correlation length", xi / nm, "nm")
show("critical wavenumber kc", kc * nm, "nm^-1")
show("critical wavelength", 2 * np.pi / kc / nm, "nm")
show("fastest wavenumber km", km * nm, "nm^-1")
show("fastest wavelength", 2 * np.pi / km / nm, "nm")
show("growth time tau", tau, "s")
show("thickness per e-folding V*tau", speed * tau / nm, "nm")
show("logarithm ln(wd/w0)", log_gain)
show("time to detection, single mode", tau * log_gain, "s")
show("apparent thickness, single mode", h_app / nm, "nm")
show("km times single-mode thickness", km * h_app)
show("km*xi", km * xi)
show("broad spectrum: time/tau at detection", t_broad)
show("broad spectrum: thickness, quadrature", speed * tau * t_broad / nm, "nm")
show("broad spectrum: thickness, closed form",
     speed * tau * t_closed / nm, "nm")
show("band factor f at detection", band_factor(t_closed))
show("effective initial roughness w0*sqrt(f)",
     w0 * np.sqrt(band_factor(t_closed)) / nm, "nm")
show("minimum roughness during early smoothing", dip.fun / nm, "nm")
show("thickness at that minimum", speed * tau * dip.x / nm, "nm")
show("sampled random surfaces: rms at detection", sampled_rms / nm, "nm")
show("initial spectrum at km", initial_spectrum / nm**4, "nm^4")
show("arrival-noise-equivalent spectrum at km", noise_spectrum / nm**4, "nm^4")
show("thickness change from arrival noise",
     speed * tau * (t_noise - t_broad) / nm, "nm")
show("added thickness if wd is doubled", speed * tau * np.log(2) / nm, "nm")
show("single-mode thickness at 10% higher stress, at its own km",
     speed * growth_time(1.1 * stress) * log_gain / nm, "nm")
show("slope km*sqrt(2)*wd at detection", detect_slope)
show("energy-density harmonic there / linear value", nonlinear_ratio)
for (ratio, depth), value in energy_ratio.items():
    show(f"relaxation energy / formula, Esub/Efilm={ratio}, k*h={depth}",
         value)
show("surface simulation thickness / simple law", simulated / simple_test)
print("finished without a failed check")
```

Printed output:

```
Young modulus: 150 GPa
Poisson ratio: 0.25
misfit strain magnitude: 0.01
film stress magnitude: 2 GPa
surface energy: 1 J/m^2
temperature: 900 K
atomic volume: 0.02 nm^3
surface diffusivity: 5e-14 m^2/s
mobile atom density: 10 nm^-2
coefficient B: 1.61e+04 nm^4/s
deposition speed: 0.1 nm/s
initial rms roughness: 0.2 nm
detectable rms roughness: 2 nm
correlation length: 20 nm
critical wavenumber kc: 0.05 nm^-1
critical wavelength: 125.7 nm
fastest wavenumber km: 0.0375 nm^-1
fastest wavelength: 167.6 nm
growth time tau: 94.25 s
thickness per e-folding V*tau: 9.425 nm
logarithm ln(wd/w0): 2.303
time to detection, single mode: 217 s
apparent thickness, single mode: 21.7 nm
km times single-mode thickness: 0.8138
km*xi: 0.75
broad spectrum: time/tau at detection: 3.662
broad spectrum: thickness, quadrature: 34.51 nm
broad spectrum: thickness, closed form: 34.56 nm
band factor f at detection: 0.06529
effective initial roughness w0*sqrt(f): 0.0511 nm
minimum roughness during early smoothing: 0.1164 nm
thickness at that minimum: 1.323 nm
sampled random surfaces: rms at detection: 1.998 nm
initial spectrum at km: 43.67 nm^4
arrival-noise-equivalent spectrum at km: 0.09425 nm^4
thickness change from arrival noise: -0.01191 nm
added thickness if wd is doubled: 6.533 nm
single-mode thickness at 10% higher stress, at its own km: 10.12 nm
slope km*sqrt(2)*wd at detection: 0.1061
energy-density harmonic there / linear value: 0.9834
relaxation energy / formula, Esub/Efilm=1.0, k*h=0.5: 0.9928
relaxation energy / formula, Esub/Efilm=1.0, k*h=2.0: 0.9923
relaxation energy / formula, Esub/Efilm=2.0, k*h=0.5: 0.8371
relaxation energy / formula, Esub/Efilm=2.0, k*h=2.0: 0.9534
relaxation energy / formula, Esub/Efilm=0.5, k*h=0.5: 1.167
relaxation energy / formula, Esub/Efilm=0.5, k*h=2.0: 1.045
surface simulation thickness / simple law: 0.9941
finished without a failed check
```
